# How a Core-Hole Lifetime Limits the Dip in f1 at an Edge: a program that tests the result

```python
"""
Result under test: an upward step of height A in f2 at energy E0 gives
f1 = (A/pi) ln|E-E0| + bounded terms; a core-hole width Gamma (FWHM) makes
this a finite dip.  This holds for an isolated step: where a Rydberg series
converges on E0 from below, as at a Coulomb threshold, its strength joins
that of the continuum and the logarithm in Gamma vanishes.
For f2 = A (E0/E)^2 above the edge, with s = A/pi,
    f = f1 - i f2 = s E^2 [1/W + (E0^2/W^2) ln(1 - W/E0^2)],
    W = (E + i Gamma/2)^2.
Symbols: x = E/E0, gamma = Gamma/E0, s = oscillator strength of the shell,
N = number density of absorbing atoms, r_e = e^2/(m c^2) (Gaussian units),
n = 1 - delta + i beta = refractive index, time factor exp(-i omega t).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(8)


def panel_integral(func, low, high):
    """Composite Gauss-Legendre quadrature on short panels."""
    edges = np.linspace(low, high, int((high - low) / 0.02) + 2)
    half = 0.5 * np.diff(edges)[:, None]
    middle = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return float(np.sum(half * WEIGHTS * func(middle + half * NODES)))


def kk_transform(f2, x, onset):
    """(2/pi) P int e f2(e)/(x^2-e^2) de, for f2 = 0 below onset.
    The distance from the pole is integrated on a logarithmic scale."""
    def g(e):
        return e * f2(e) / (x + e)
    gap = x - onset
    log_gap = np.log(abs(gap))
    total = -panel_integral(lambda u: g(x + np.exp(u)), log_gap, np.log(1e8))
    if gap > 0:
        total += panel_integral(
            lambda u: g(x - np.exp(u)) - g(x + np.exp(u)),
            log_gap - 35, log_gap)
    return 2 / np.pi * total


def shell_factor(x, gamma):
    """Closed form of f/s for the broadened edge."""
    z = x + 0.5j * gamma
    w = z * z
    return x**2 * (1 / w + np.log((1 - z) * (1 + z)) / w**2)


def sharp_f1(x):
    """Closed form of f1/s for the edge without broadening."""
    return 1 + np.log(abs(1 - x * x)) / x**2


# --- decaying coherence in time gives the resonance denominator
decay, drive = 0.2, 0.9
time_re = quad(lambda t: np.sin(t) * np.exp(-decay * t / 2)
               * np.cos(drive * t), 0, 300, limit=1000)[0]
time_im = quad(lambda t: np.sin(t) * np.exp(-decay * t / 2)
               * np.sin(drive * t), 0, 300, limit=1000)[0]
resonance = 1 / (1 - (drive + 0.5j * decay)**2)
assert abs(time_re + 1j * time_im - resonance) < 1e-6

# --- sharp edge: dispersion integral against closed form (A = pi, s = 1)
sharp_error = max(abs(1 + kk_transform(lambda e: np.pi / e**2, x, 1.0)
                      - sharp_f1(x))
                  for x in (0.3, 0.9, 0.9999, 1.0001, 1.2, 3.0))
assert sharp_error < 1e-6

# --- universal coefficient with another decay law and a square-root cusp


def cusped_edge(e):
    return e**-2.7 * (1 + 0.5 * np.sqrt(np.abs(e - 1)))


slopes = []
for side in (-1, 1):
    far = kk_transform(cusped_edge, 1 + side * 1e-5, 1.0)
    near = kk_transform(cusped_edge, 1 + side * 1e-6, 1.0)
    slopes.append((far - near) / np.log(10) * np.pi)
assert max(abs(value - 1) for value in slopes) < 0.01

# --- a continuous square-root onset does not diverge


def soft_onset(e):
    return np.sqrt(np.abs(e - 1)) / e**3


soft_change = abs(kk_transform(soft_onset, 1 - 1e-8, 1.0)
                  - kk_transform(soft_onset, 1 - 1e-6, 1.0))
assert soft_change < 0.005

# --- broadened edge: sum over oscillators, then dispersion relation
test_gamma = 0.02
oscillator_error = 0.0
for x in (0.5, 1.0, 1.3):
    z2 = (x + 0.5j * test_gamma)**2

    def integrand(v):
        return x**2 * 2 * v**3 / (z2 * v**2 - 1)
    marks = [1 / x] if x > 1 else None
    direct = (quad(lambda v: integrand(v).real, 0, 1, points=marks,
                   limit=500)[0]
              + 1j * quad(lambda v: integrand(v).imag, 0, 1, points=marks,
                          limit=500)[0])
    oscillator_error = max(oscillator_error,
                           abs(direct - shell_factor(x, test_gamma)))
assert oscillator_error < 1e-7

kk_error = max(abs(1 + kk_transform(
    lambda e: -shell_factor(e, test_gamma).imag, x, 0.0)
    - shell_factor(x, test_gamma).real) for x in (0.7, 0.98, 1.01, 1.5))
assert kk_error < 1e-5

# --- local logarithm and arctangent laws in the narrow-width limit
narrow = 1e-6
for y in np.array([-5, -1, 0, 0.5, 4]) * narrow:
    value = shell_factor(1 + y, narrow)
    local_f1 = 1 + 0.5 * np.log(4 * y * y + narrow**2)
    local_f2 = np.pi / 2 + np.arctan(2 * y / narrow)
    # neglected terms are of order y*ln(narrow), about 1e-4
    assert abs(value.real - local_f1) < 3e-4
    assert abs(-value.imag - local_f2) < 3e-4

# --- position of the minimum, in units of gamma^2
mp.mp.dps = 50
g_mp = mp.mpf("0.001")


def precise_f1(q):
    x = 1 + q * g_mp**2
    w = (x + mp.mpc(0, 1) * g_mp / 2)**2
    return mp.re(x**2 * (1 / w + mp.log(1 - w) / w**2))


q_found = mp.findroot(lambda q: mp.diff(precise_f1, q), (-3, -2))
q_law = (2 * mp.log(g_mp) + mp.mpf(7) / 2) / 4
assert abs(q_found / q_law - 1) < 0.01

# --- a linear ramp of width e*Gamma gives the same depth
ramp_gamma = 1e-5
ramp_width = np.e * ramp_gamma
ramp_f1 = 1 + kk_transform(
    lambda e: np.pi / e**2 * np.clip((e - 1) / ramp_width + 0.5, 0, 1),
    1.0, 1 - ramp_width / 2)
ramp_difference = abs(ramp_f1 - shell_factor(1.0, ramp_gamma).real)
assert ramp_difference < 1e-3

# --- worked example: an isolated step with round parameters, in the rough
# regime of a carbon K edge but without its bound resonances
edge, width, step = 290.0, 0.1, 4.0           # eV, eV, dimensionless
electrons, density = 6.0, 50.0                # per atom, atoms per nm^3
strength = step / np.pi
gamma = width / edge
assert strength < 2                           # two electrons in a K shell
r_e = const.physical_constants["classical electron radius"][0] * 1e9
hc = const.h * const.c / const.e * 1e9        # eV nm
wavelength = hc / edge
lifetime = const.hbar / (width * const.e) * 1e15


def total_f1(offset, broadening=gamma):
    return (electrons - strength
            + strength * shell_factor(1 + offset / edge, broadening).real)


def total_sharp(offset):
    return electrons - strength + strength * sharp_f1(1 + offset / edge)


best = minimize_scalar(total_f1, bounds=(-0.05, 0.05), method="bounded",
                       options={"xatol": 1e-9})
scan = np.linspace(-20, 20, 40001)
assert best.fun <= np.min(total_f1(scan)) + 1e-9
shift_law = width**2 / (4 * edge) * (2 * np.log(gamma) + 3.5)
assert abs(best.x / shift_law - 1) < 0.02
depth_law = electrons + strength * np.log(gamma)
assert abs(best.fun - depth_law) < 0.01
half_width_change = total_f1(0.0, gamma / 2) - total_f1(0.0)
assert abs(half_width_change + strength * np.log(2)) < 0.002

lower_zero = brentq(total_f1, -5, 0)
upper_zero = brentq(total_f1, 0, 5)
zero_law = 0.5 * np.sqrt(edge**2 * np.exp(-2 * electrons / strength)
                         - width**2)
assert abs(lower_zero / -zero_law - 1) < 0.1
assert abs(upper_zero / zero_law - 1) < 0.1

f2_edge = -strength * shell_factor(1.0, gamma).imag
f_edge = total_f1(0.0) - 1j * f2_edge
per_f1 = r_e * wavelength**2 * density / (2 * np.pi)
index = np.sqrt(1 - 2 * per_f1 * f_edge)
sigma_edge = 2 * r_e * wavelength * f2_edge   # nm^2
attenuation = 4 * np.pi / wavelength * index.imag
assert abs(attenuation / (density * sigma_edge) - 1) < 0.005
assert index.real > 1
delta_far = (r_e * (hc / (edge - 10))**2 * density / (2 * np.pi)
             * total_f1(-10.0))

# --- sizes of some neglected effects (a Rydberg series is not among them)
spread = 0.5                                 # eV, standard deviation
shifts = np.linspace(-6 * spread, 6 * spread, 12001)
bell = np.exp(-0.5 * (shifts / spread)**2)
bell /= bell.sum()
site_f1 = (electrons - strength + strength * np.sum(
    bell * shell_factor(edge / (edge + shifts),
                        width / (edge + shifts)).real))
line_strength, line_below, line_width = 0.03, 5.0, 0.8
line_change = (line_strength * edge**2 / ((edge + 0.5j * line_width)**2
               - (edge - line_below)**2)).real
other_power = 1.7
power_change = step * (
    kk_transform(lambda e: e**-other_power, 1 - 1e-6, 1.0)
    - kk_transform(lambda e: e**-2.0, 1 - 1e-6, 1.0))
valence = 20.0                               # eV
valence_change = ((electrons - strength) * valence**2
                  / (edge**2 - valence**2))
local_field = abs(index**2 - 1) / 3
core_radius = 0.01                           # nm
retardation = (2 * np.pi * core_radius / wavelength)**2

print(f"Check: sharp-edge formula, largest error {sharp_error:.1e}")
print(f"Check: log coefficient * pi/A below, above edge "
      f"{slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"Check: soft onset, change of f1 near edge {soft_change:.1e}")
print(f"Check: broadened formula, largest error {oscillator_error:.1e}")
print(f"Check: broadened dispersion relation, error {kk_error:.1e}")
print(f"Check: ramp of width e*Gamma, f1/s difference "
      f"{ramp_difference:.1e}")
print(f"Edge energy E0 = {edge:.1f} eV")
print(f"Core-hole width Gamma = {width:.2f} eV")
print(f"Step height A = {step:.2f}")
print(f"Electrons per absorbing atom = {electrons:.0f}")
print(f"Atom density N = {density:.1f} nm^-3")
print(f"Wavelength at edge = {wavelength:.4f} nm")
print(f"Lifetime hbar/Gamma = {lifetime:.3f} fs")
print(f"Shell oscillator strength s = {strength:.4f}")
print(f"Gamma/E0 = {gamma:.4e}, ln(Gamma/E0) = {np.log(gamma):.4f}")
for offset in (-10, -1, -0.1, -0.01, -0.001, 0.001, 0.1, 1, 10):
    print(f"E-E0 = {offset:7.3f} eV: f1 sharp {total_sharp(offset):8.4f}, "
          f"broadened {total_f1(offset):8.4f}")
print(f"Minimum f1, numerical = {best.fun:.4f}")
print(f"Minimum f1, leading formula = {depth_law:.4f}")
print(f"Minimum position E-E0, numerical = {best.x:.3e} eV")
print(f"Minimum position E-E0, formula = {shift_law:.3e} eV")
print(f"Change of f1 at edge if Gamma is halved = "
      f"{half_width_change:.4f}")
print(f"f1 = 0 at E-E0 = {lower_zero:.4f} and {upper_zero:.4f} eV")
print(f"Local estimate of these offsets = +/-{zero_law:.4f} eV")
print(f"f2 at edge = {f2_edge:.4f}")
print(f"delta per unit f1 at edge = {per_f1:.4e}")
print(f"delta 10 eV below edge = {delta_far:.4e}")
print(f"delta at edge = {1 - index.real:.4e}")
print(f"beta at edge, shell only = {index.imag:.4e}")
print(f"Cross section at edge = {sigma_edge:.4e} nm^2")
print(f"Absorption length at edge = {1 / attenuation:.1f} nm")
print(f"Neglected: edge spread {spread:.1f} eV (std. dev.), "
      f"f1 at centre becomes {site_f1:.4f}")
print(f"  change of f1 from this spread = {site_f1 - total_f1(0.0):.4f}")
print(f"Neglected: line of strength {line_strength:.2f}, "
      f"{line_below:.1f} eV below edge, width {line_width:.1f} eV")
print(f"  change of f1 at edge from this line = {line_change:.4f}")
print(f"Neglected: f2 power {other_power:.1f} instead of 2, "
      f"change of f1 = {power_change:.4f}")
print(f"Neglected: valence binding {valence:.0f} eV, "
      f"change of f1 = {valence_change:.4f}")
print(f"Neglected: local field, relative size = {local_field:.2e}")
print(f"Neglected: core radius {core_radius:.2f} nm, "
      f"(k a)^2 = {retardation:.2e}")
print("finished without a failed check")
```

Output:

```
Check: sharp-edge formula, largest error 3.0e-13
Check: log coefficient * pi/A below, above edge 1.0014, 1.0001
Check: soft onset, change of f1 near edge 9.0e-04
Check: broadened formula, largest error 1.7e-14
Check: broadened dispersion relation, error 1.3e-10
Check: ramp of width e*Gamma, f1/s difference 3.1e-05
Edge energy E0 = 290.0 eV
Core-hole width Gamma = 0.10 eV
Step height A = 4.00
Electrons per absorbing atom = 6
Atom density N = 50.0 nm^-3
Wavelength at edge = 4.2753 nm
Lifetime hbar/Gamma = 6.582 fs
Shell oscillator strength s = 1.2732
Gamma/E0 = 3.4483e-04, ln(Gamma/E0) = -7.9725
E-E0 = -10.000 eV: f1 sharp   2.3239, broadened   2.3239
E-E0 =  -1.000 eV: f1 sharp  -0.3827, broadened  -0.3812
E-E0 =  -0.100 eV: f1 sharp  -3.2749, broadened  -3.1332
E-E0 =  -0.010 eV: f1 sharp  -6.2009, broadened  -4.1278
E-E0 =  -0.001 eV: f1 sharp  -9.1319, broadened  -4.1520
E-E0 =   0.001 eV: f1 sharp  -9.1317, broadened  -4.1519
E-E0 =   0.100 eV: f1 sharp  -3.2617, broadened  -3.1221
E-E0 =   1.000 eV: f1 sharp  -0.2909, broadened  -0.2920
E-E0 =  10.000 eV: f1 sharp   2.8387, broadened   2.8362
Minimum f1, numerical = -4.1522
Minimum f1, leading formula = -4.1509
Minimum position E-E0, numerical = -1.073e-04 eV
Minimum position E-E0, formula = -1.073e-04 eV
Change of f1 at edge if Gamma is halved = -0.8819
f1 = 0 at E-E0 = -1.3638 and 1.2496 eV
Local estimate of these offsets = +/-1.3016 eV
f2 at edge = 1.9933
delta per unit f1 at edge = 4.0988e-04
delta 10 eV below edge = 1.0218e-03
delta at edge = -1.7008e-03
beta at edge, shell only = 8.1564e-04
Cross section at edge = 4.8030e-05 nm^2
Absorption length at edge = 417.1 nm
Neglected: edge spread 0.5 eV (std. dev.), f1 at centre becomes -1.8758
  change of f1 from this spread = 2.2764
Neglected: line of strength 0.03, 5.0 eV below edge, width 0.8 eV
  change of f1 at edge from this line = 0.8719
Neglected: f2 power 1.7 instead of 2, change of f1 = -0.3540
Neglected: valence binding 20 eV, change of f1 = 0.0226
Neglected: local field, relative size = 1.26e-03
Neglected: core radius 0.01 nm, (k a)^2 = 2.16e-04
finished without a failed check
```
